# Arctangent Gate Potentials and Split-Gate Pinch-Off on a Pinned Surface: a numerical check

```python
"""Gate potentials on a pinned semiconductor surface, and split-gate pinch-off.

Result under test: the electron energy added at depth d by a surface gate is
v*f, with v the energy step at the surface and f = solid angle/(2*pi), a sum of
arctangents for a polygon. A split gate covers |x|<a, |y|>b. Its centre is a
saddle and the lowest pass. An empty electron layer gives pinch-off v = Phi/f0,
where Phi = 4*pi*n0*d/kappa + pi*n0/m in atomic units. This is exact in
zero-temperature Thomas-Fermi theory for an infinitely long gate and an upper
bound for a finite gate.
Program units: eV and angstrom. Energies are relative to the Fermi level.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import j0

HARTREE = const.physical_constants["Hartree energy in eV"][0]
BOHR = const.physical_constants["Bohr radius"][0] / const.angstrom
COULOMB = HARTREE * BOHR
KINETIC = HARTREE * BOHR**2       # hbar^2 / electron mass

kappa, mass, density0 = 13.0, 0.07, 2.5e-5
depth, length, opening = 800.0, 4000.0, 2000.0
a, b = length / 2, opening / 2
level_slope = np.pi * KINETIC / mass  # Fermi energy per density, two spins


def polygon_fraction(vertices, x, y, d):
    """Solid angle/(2*pi) of a counterclockwise polygon, from its edges."""
    total = 0.0
    for start, end in zip(vertices, vertices[1:] + vertices[:1]):
        ex, ey = end[0] - start[0], end[1] - start[1]
        edge = np.hypot(ex, ey)
        ex, ey = ex / edge, ey / edge
        p = (start[0] - x) * ey - (start[1] - y) * ex
        for sign, vertex in ((-1, start), (1, end)):
            t = (vertex[0] - x) * ex + (vertex[1] - y) * ey
            r = np.sqrt(p*p + t*t + d*d)
            total += sign * np.arctan2(p*t*(r-d), p*p*r + d*t*t)
    return total / (2*np.pi)


def surface_quadrature(vertices, x, y, d):
    """Integrate the surface kernel over signed triangles."""
    nodes, weights = np.polynomial.legendre.leggauss(80)
    nodes, weights = (nodes + 1)/2, weights/2
    s, t = np.meshgrid(nodes, nodes, indexing="ij")
    weight = np.outer(weights, weights)
    origin = np.array(vertices[0])
    result = 0.0
    for k in range(1, len(vertices)-1):
        e1 = np.array(vertices[k]) - origin
        e2 = np.array(vertices[k+1]) - origin
        px = origin[0] + s*((1-t)*e1[0] + t*e2[0])
        py = origin[1] + s*((1-t)*e1[1] + t*e2[1])
        jacobian = s*(e1[0]*e2[1] - e1[1]*e2[0])
        kernel = d/(2*np.pi*((px-x)**2 + (py-y)**2 + d*d)**1.5)
        result += np.sum(weight*jacobian*kernel)
    return result


def split_fraction(x, y, aa, bb, d):
    """Strip contribution minus the rectangular opening."""
    strip = (np.arctan((aa-x)/d) + np.arctan((aa+x)/d))/np.pi
    gap = 0.0
    for u in (aa-x, aa+x):
        for v in (bb-y, bb+y):
            gap = gap + np.arctan(u*v/(d*np.sqrt(u*u + v*v + d*d)))
    return strip - gap/(2*np.pi)


def saddle(aa, bb, d):
    """Closed value and second derivatives at the centre."""
    r = np.sqrt(aa*aa + bb*bb + d*d)
    value = 2/np.pi*(np.arctan(aa/d) - np.arctan(aa*bb/(d*r)))
    bracket = 2 - bb*(3*aa*aa + 3*d*d + 2*bb*bb)/r**3
    fxx = -2/np.pi*aa*d/(aa*aa + d*d)**2*bracket
    fyy = (2/np.pi*aa*bb*d*(3*bb*bb + 3*d*d + 2*aa*aa)
           / ((bb*bb + d*d)**2*r**3))
    return value, fxx, fyy


def depletion_energy(d):
    return density0*(4*np.pi*COULOMB*d/kappa + level_slope)


# Polygon: surface integral, boundary values and Laplace equation.
polygon = [(0., 0.), (3000., -500.), (2600., 2400.),
           (1400., 900.), (-300., 2000.)]
polygon_error = 0.0
for point in ((1000., 500.), (1300., 1900.), (-2000., 500.)):
    difference = (polygon_fraction(polygon, *point, 700.)
                  - surface_quadrature(polygon, *point, 700.))
    polygon_error = max(polygon_error, abs(difference))
assert polygon_error < 1e-8
assert abs(polygon_fraction(polygon, 1000., 500., 0.01) - 1) < 1e-4
assert abs(polygon_fraction(polygon, 1300., 1900., 0.01)) < 1e-4
position, step = np.array([900., 600., 700.]), 10.0
second = []
for shift in np.eye(3)*step:
    second.append((polygon_fraction(polygon, *(position+shift))
                   - 2*polygon_fraction(polygon, *position)
                   + polygon_fraction(polygon, *(position-shift)))/step**2)
assert abs(sum(second)) < 2e-3*max(map(abs, second))

# Decaying Fourier modes must reproduce the strip arctangents.
for x in (0., 1700., 3500.):
    fourier = quad(lambda s: 2/np.pi*(a/depth)*np.sinc(s*a/depth/np.pi)
                   * np.cos(s*x/depth)*np.exp(-s), 0, 40, limit=500)[0]
    strip = (np.arctan((a-x)/depth) + np.arctan((a+x)/depth))/np.pi
    assert abs(fourier-strip) < 1e-8

# Compare the split gate with two very long polygonal gates.
far = 4e6
upper = [(-a, b), (a, b), (a, far), (-a, far)]
lower = [(-a, -far), (a, -far), (a, -b), (-a, -b)]


def two_polygons(x, y):
    return (polygon_fraction(upper, x, y, depth)
            + polygon_fraction(lower, x, y, depth))


for x, y in ((0., 0.), (700., 400.), (2500., 1800.)):
    assert abs(two_polygons(x, y)-split_fraction(x, y, a, b, depth)) < 1e-6
f0, fxx, fyy = saddle(a, b, depth)
assert abs(f0-two_polygons(0., 0.)) < 1e-6
step = 20.0
fd_xx = (two_polygons(step, 0.) - 2*two_polygons(0., 0.)
         + two_polygons(-step, 0.))/step**2
fd_yy = (two_polygons(0., step) - 2*two_polygons(0., 0.)
         + two_polygons(0., -step))/step**2
assert abs(fd_xx/fxx-1) < 1e-3 and abs(fd_yy/fyy-1) < 1e-3

# Saddle signs over many shapes, and the global pass property.
rng = np.random.default_rng(4)
shapes = 10**rng.uniform(-1, 1, (3, 2000))
_, many_xx, many_yy = saddle(*shapes)
assert np.all(many_xx < 0) and np.all(many_yy > 0)
line = np.linspace(10, 12000, 1200)
assert np.all(np.diff(split_fraction(line, 0., a, b, depth)) < 0)
assert np.all(np.diff(split_fraction(0., line, a, b, depth)) > 0)
assert split_fraction(10., 0., a, b, depth) < f0
assert split_fraction(0., 10., a, b, depth) > f0
# The finite-length error is about 2*depth/(pi*half-length).
long_f0 = 2/np.pi*np.arctan(depth/b)
assert abs(split_fraction(0., 0., 1e12, b, depth)-long_f0) < 1e-7

# Integrated point-charge interaction, including its image.
sheet_integral = quad(lambda r: 2*np.pi*(1-r/np.sqrt(r*r+4)),
                      0, np.inf)[0]
assert abs(sheet_integral-4*np.pi) < 1e-6
for radius in (0.5, 3.0):
    image = quad(lambda q: j0(q*radius)*np.exp(-2*q), 0, 25, limit=300)[0]
    assert abs(image-1/np.sqrt(radius**2+4)) < 1e-8

phi = depletion_energy(depth)
v_bare = phi/f0
omega_x = np.sqrt(KINETIC/mass*v_bare*abs(fxx))
omega_y = np.sqrt(KINETIC/mass*v_bare*fyy)
zero_point_factor = np.sqrt(KINETIC/mass*fyy)/2
root_v = (-zero_point_factor
          + np.sqrt(zero_point_factor**2 + 4*f0*phi))/(2*f0)
v_zero_point = root_v**2

# Diagonalize the full transverse well, not its parabola.
y_grid = np.arange(-1200., 1201., 4.)
hopping = KINETIC/(2*mass*4.0**2)
well = v_zero_point*split_fraction(0., y_grid, a, b, depth)-phi
ground = eigh_tridiagonal(well+2*hopping, -hopping*np.ones(len(y_grid)-1),
                          select="i", select_range=(0, 0))[0][0]
assert abs(ground) < 0.02*omega_y


class ElectronLayer:
    """Nonnegative Thomas-Fermi density, minimized on a periodic grid.

    Gates and electrons repeat in the same cell. The gate energy is the surface
    pattern with each Fourier mode reduced by exp(-q*depth). For the finite
    gates here, the repetition and the grid shift pinch-off by under 1%, so
    the third decimal of those energies is not reliable for an isolated gate.
    """

    def __init__(self, half_length, spacing, nx, ny):
        qx = 2*np.pi*np.fft.fftfreq(nx, spacing)
        qy = 2*np.pi*np.fft.rfftfreq(ny, spacing)
        q = np.hypot(qx[:, None], qy[None, :])
        covered = min(2*half_length/(nx*spacing), 1.0)
        gap = 2*b/(ny*spacing)
        along_x = covered*np.sinc(covered*np.fft.fftfreq(nx)*nx)
        along_y = -gap*np.sinc(gap*np.arange(ny//2+1))
        along_y[0] += 1.0
        modes = np.outer(along_x, along_y)*np.exp(-q*depth)
        self.gate = np.fft.irfft2(modes*nx*ny, s=(nx, ny))
        safe_q = np.where(q > 0, q, 1.0)
        self.repulsion = (2*np.pi*COULOMB/kappa
                          * (-np.expm1(-2*safe_q*depth))/safe_q)
        self.repulsion[0, 0] = 4*np.pi*COULOMB*depth/kappa
        self.largest = self.repulsion.max()+level_slope
        smallest = self.repulsion.min()+level_slope
        root = np.sqrt(self.largest/smallest)
        self.momentum = (root-1)/(root+1)

    def electron_energy(self, density):
        return np.fft.irfft2(self.repulsion*np.fft.rfft2(density),
                             s=density.shape)

    def solve(self, v):
        bare = v*self.gate-phi
        density = np.maximum(-bare, 0)/self.largest
        trial = density.copy()
        for _ in range(200):
            gradient = bare+self.electron_energy(trial)+level_slope*trial
            new = np.maximum(trial-gradient/self.largest, 0)
            trial = new+self.momentum*(new-density)
            density = new
        return density, bare+self.electron_energy(density)

    def pass_energy(self, v):
        return self.solve(v)[1][0, 0]

    def pinchoff(self, low, high):
        assert self.pass_energy(low) < 0 < self.pass_energy(high)
        return brentq(self.pass_energy, low, high, xtol=1e-4)


# A long gate must pinch off at the empty-layer value. The wide cell keeps the
# neighbouring openings from shifting the result.
wire = ElectronLayer(1e9, 100., 4, 2400)
near_y = 100.0*np.arange(30)
wire_formula = split_fraction(0., near_y, 1e12, b, depth)
assert np.max(np.abs(wire.gate[0, :30]-wire_formula)) < 1e-4
v_wire = phi/long_f0
v_wire_tf = wire.pinchoff(phi, 1.3*v_wire)
assert abs(v_wire_tf/v_wire-1) < 2e-3

# Finite gate: bounds, grid and box check, and complete closure at x=0.
fine = ElectronLayer(a, 100., 240, 120)
v_tf = fine.pinchoff(phi, v_bare)
coarse = ElectronLayer(a, 200., 160, 80)
v_tf_coarse = coarse.pinchoff(phi, v_bare)
assert abs(v_tf_coarse/v_tf-1) < 0.03
closed_density, _ = fine.solve(1.01*v_tf)
assert closed_density[0].max() < 1e-6*density0
tf_density, tf_energy = fine.solve(v_tf)
assert tf_density.max() < 1.01*density0
sample = 5
distance = sample*100.0
bare_drop = v_bare*(f0-split_fraction(distance, 0., a, b, depth))
bare_rise = v_bare*(split_fraction(0., distance, a, b, depth)-f0)
tf_drop = tf_energy[0, 0]-tf_energy[sample, 0]
tf_rise = tf_energy[0, sample]-tf_energy[0, 0]
assert 0 < tf_drop < bare_drop

# A longer gate must lie closer to its empty-layer estimate.
longer = 2*length
longer_bare = phi/saddle(longer/2, b, depth)[0]
longer_tf = ElectronLayer(longer/2, 200., 160, 80).pinchoff(phi, longer_bare)
assert longer_tf/longer_bare > v_tf_coarse/v_bare

print(f"dielectric constant: {kappa:.1f}; mass: {mass:.3f} electron masses")
print(f"ungated density: {density0:.3e} angstrom^-2")
print(f"depth d: {depth:.0f} angstrom")
print(f"gate length L: {length:.0f} angstrom")
print(f"gate opening w: {opening:.0f} angstrom")
print(f"largest polygon quadrature difference: {polygon_error:.1e}")
print(f"gate fraction f0 at saddle: {f0:.5f}")
print(f"f_xx at saddle: {fxx:.4e} angstrom^-2")
print(f"f_yy at saddle: {fyy:.4e} angstrom^-2")
print(f"Fermi energy without gate: {level_slope*density0:.5f} eV")
print(f"sheet electrostatic energy: {phi-level_slope*density0:.5f} eV")
print(f"depletion energy Phi: {phi:.5f} eV")
print(f"empty-layer pinch-off v: {v_bare:.4f} eV")
print(f"empty-layer pinch-off gate voltage: {-v_bare:.4f} V")
print(f"energy curvature U_xx, empty layer: {v_bare*fxx:.4e} eV/angstrom^2")
print(f"energy curvature U_yy, empty layer: {v_bare*fyy:.4e} eV/angstrom^2")
print(f"hbar omega_x, empty layer: {omega_x:.5f} eV")
print(f"hbar omega_y, empty layer: {omega_y:.5f} eV")
print(f"omega_y/omega_x, empty layer: {omega_y/omega_x:.3f}")
print(f"pinch-off v with zero-point energy, empty layer: {v_zero_point:.4f} eV")
print(f"diagonalized level minus Fermi level there: {ground:.2e} eV")
print(f"Thomas-Fermi pinch-off v: {v_tf:.3f} eV")
print(f"Thomas-Fermi pinch-off gate voltage: {-v_tf:.3f} V")
print(f"same on coarser grid and larger box: {v_tf_coarse:.3f} eV")
print(f"Thomas-Fermi/empty-layer pinch-off ratio: {v_tf/v_bare:.3f}")
print(f"distance for pass comparison: {distance:.0f} angstrom")
print(f"drop along x, empty layer: {bare_drop:.5f} eV")
print(f"drop along x, Thomas-Fermi: {tf_drop:.5f} eV")
print(f"rise along y, empty layer: {bare_rise:.5f} eV")
print(f"rise along y, Thomas-Fermi: {tf_rise:.5f} eV")
print(f"infinitely long gate f0: {long_f0:.5f}")
print(f"infinitely long gate pinch-off, formula: {v_wire:.4f} eV")
print(f"infinitely long gate pinch-off, Thomas-Fermi: {v_wire_tf:.4f} eV")
print(f"longer gate length: {longer:.0f} angstrom")
print(f"longer gate, empty-layer pinch-off: {longer_bare:.3f} eV")
print(f"longer gate, Thomas-Fermi pinch-off: {longer_tf:.3f} eV")
print(f"longer gate, pinch-off ratio: {longer_tf/longer_bare:.3f}")
print("Empty-layer results at three depths, same density and gate:")
for d in (500., 800., 1200.):
    value, cxx, cyy = saddle(a, b, d)
    v = depletion_energy(d)/value
    wx = np.sqrt(KINETIC/mass*v*abs(cxx))
    wy = np.sqrt(KINETIC/mass*v*cyy)
    print(f"d={d:.0f} angstrom: f0={value:.5f}, v={v:.4f} eV, "
          f"hbar omega_x={wx:.5f} eV, hbar omega_y={wy:.5f} eV")
print("finished without a failed check")
```

Output:

```
dielectric constant: 13.0; mass: 0.070 electron masses
ungated density: 2.500e-05 angstrom^-2
depth d: 800 angstrom
gate length L: 4000 angstrom
gate opening w: 2000 angstrom
largest polygon quadrature difference: 5.6e-17
gate fraction f0 at saddle: 0.24142
f_xx at saddle: -3.8390e-08 angstrom^-2
f_yy at saddle: 3.6531e-07 angstrom^-2
Fermi energy without gate: 0.00855 eV
sheet electrostatic energy: 0.27839 eV
depletion energy Phi: 0.28694 eV
empty-layer pinch-off v: 1.1885 eV
empty-layer pinch-off gate voltage: -1.1885 V
energy curvature U_xx, empty layer: -4.5627e-08 eV/angstrom^2
energy curvature U_yy, empty layer: 4.3417e-07 eV/angstrom^2
hbar omega_x, empty layer: 0.00223 eV
hbar omega_y, empty layer: 0.00687 eV
omega_y/omega_x, empty layer: 3.085
pinch-off v with zero-point energy, empty layer: 1.1744 eV
diagonalized level minus Fermi level there: 5.41e-06 eV
Thomas-Fermi pinch-off v: 0.980 eV
Thomas-Fermi pinch-off gate voltage: -0.980 V
same on coarser grid and larger box: 0.980 eV
Thomas-Fermi/empty-layer pinch-off ratio: 0.824
distance for pass comparison: 500 angstrom
drop along x, empty layer: 0.00577 eV
drop along x, Thomas-Fermi: 0.00069 eV
rise along y, empty layer: 0.05582 eV
rise along y, Thomas-Fermi: 0.04533 eV
infinitely long gate f0: 0.42955
infinitely long gate pinch-off, formula: 0.6680 eV
infinitely long gate pinch-off, Thomas-Fermi: 0.6680 eV
longer gate length: 8000 angstrom
longer gate, empty-layer pinch-off: 0.899 eV
longer gate, Thomas-Fermi pinch-off: 0.804 eV
longer gate, pinch-off ratio: 0.894
Empty-layer results at three depths, same density and gate:
d=500 angstrom: f0=0.17521, v=1.0418 eV, hbar omega_x=0.00176 eV, hbar omega_y=0.00672 eV
d=800 angstrom: f0=0.24142, v=1.1885 eV, hbar omega_x=0.00223 eV, hbar omega_y=0.00687 eV
d=1200 angstrom: f0=0.28601, v=1.4899 eV, hbar omega_x=0.00271 eV, hbar omega_y=0.00625 eV
finished without a failed check
```
